# Remote-Phonon Energy from Absorption Rates at Two Temperatures

## Problem

An electron in a silicon inversion layer sits at the bottom of the lowest subband, with zero kinetic energy. Polar vibrations of the nearby SiO₂ produce an electric field that reaches into the channel and scatters it. This is remote-phonon scattering. Take one vibrational mode, with the same energy $E$ at every wavevector.

The remote-phonon scattering rate of this electron is 3.43 times larger at 300 K than at 200 K. Assume that the electron–phonon coupling does not depend on temperature.

(a) Show how the rate depends on temperature.
(b) Find $E$ in meV, and show that the answer is unique.
(c) How far does the rounding of 3.43 limit the answer?
(d) What energy follows if the phonon number is replaced by a Boltzmann factor?

## Hints

1. Which of the two processes, absorption or emission, is open to an electron that has no state below it?
2. In the golden rule, separate the factors that contain the temperature from those that do not. You need not know the coupling strength.
3. The temperatures 200 K and 300 K are 600 K divided by 3 and by 2. Choose a variable that turns both exponentials into whole powers.
4. Numerator and denominator of the ratio then share a factor.

## Solution

### (a) The rate

Emission would leave the electron with energy $-E$, where there is no state. The whole rate is therefore absorption.

Let the coupling to the phonon of in-plane wavevector $\mathbf q$ have matrix element $M(q)$, depending only on the magnitude of $\mathbf q$. Absorption takes that oscillator from $n$ to $n-1$ quanta. The lowering operator contributes $\sqrt n$ to the amplitude, hence $n$ to the rate. Averaging over thermal equilibrium replaces $n$ by its mean $N$. With $x=E/kT$,

$$\sum_{n=0}^{\infty}e^{-nx}=\frac{1}{1-e^{-x}},\qquad \sum_{n=0}^{\infty}n\,e^{-nx}=-\frac{d}{dx}\frac{1}{1-e^{-x}}=\frac{e^{-x}}{(1-e^{-x})^2},$$

and the second sum divided by the first is

$$N=\frac{e^{-x}}{1-e^{-x}}=\frac{1}{e^{E/kT}-1}.$$

The electron starts with zero wavevector and ends with wavevector $\mathbf q$. Suppose first that it stays in the lowest subband, taken as parabolic with mass $m$. Its final energy is $\hbar^2q^2/2m$, which must equal $E$. The golden rule gives

$$W=\frac{2\pi}{\hbar}\sum_{\mathbf q}|M(q)|^2N\,\delta\!\left(\frac{\hbar^2q^2}{2m}-E\right).$$

For a channel of area $A$, the sum becomes $\frac{A}{(2\pi)^2}\int 2\pi q\,dq$. Put $\varepsilon=\hbar^2q^2/2m$, so that $q\,dq=(m/\hbar^2)\,d\varepsilon$. The delta function then selects $q_0=\sqrt{2mE}/\hbar$:

$$W=\frac{2\pi}{\hbar}\,\frac{A}{2\pi}\,\frac{m}{\hbar^2}\,|M(q_0)|^2N=\frac{mA}{\hbar^3}|M(q_0)|^2\,N\equiv C\,N(E,T).$$

The distance to the oxide, the mass and the coupling strength all sit in $C$. If $E$ exceeds the spacing to a higher subband, the phonon can also lift the electron there. Each such transition adds a term of the same form, with its own wavevector and matrix element but the same $N$, so it changes only $C$. If $C$ is independent of temperature, the rate varies with temperature as $N$ does.

The same holds for an electron in the lowest subband with any fixed kinetic energy below $E$. It still cannot emit, and although its $C$ is different, it is again free of temperature.

### (b) The phonon energy

The constant $C$ cancels in the ratio:

$$R=\frac{W(300\text{ K})}{W(200\text{ K})}=\frac{e^{E/(k\cdot200\text{ K})}-1}{e^{E/(k\cdot300\text{ K})}-1}.$$

Define $u=e^{E/(k\cdot600\text{ K})}$. The exponentials are $u^3$ and $u^2$. Since $u>1$ for $E>0$, the common factor $u-1$ may be cancelled:

$$R=\frac{u^3-1}{u^2-1}=\frac{(u-1)(u^2+u+1)}{(u-1)(u+1)}=\frac{u(u+1)+1}{u+1}=u+\frac{1}{u+1}.$$

Its derivative,

$$\frac{dR}{du}=1-\frac{1}{(u+1)^2},$$

is positive, so $R$ rises steadily with $u$, and therefore with $E$. It starts from $3/2$ at $u=1$ and grows without limit. Each ratio above $3/2$ thus belongs to one energy.

The lower limit has a simple meaning. When $E\ll kT$, $N\approx kT/E$, and the rates are in the ratio of the temperatures, 300/200. A measured ratio below 1.5 could not come from this model.

To solve for $u$, multiply by $u+1$ and collect terms:

$$R(u+1)=u^2+u+1\quad\Rightarrow\quad u^2-(R-1)u-(R-1)=0.$$

The discriminant is $(R-1)^2+4(R-1)=(R-1)(R+3)$. The product of the roots is $-(R-1)<0$, so one root is negative and must be discarded. The other gives

$$u=\frac{(R-1)+\sqrt{(R-1)(R+3)}}{2},\qquad E=k\,(600\text{ K})\ln u.$$

For $R=3.43$,

$$u=\frac{2.43+\sqrt{2.43\times6.43}}{2}=\frac{2.43+3.9528}{2}=3.1914,\qquad \ln u=1.1605.$$

With $k\,(600\text{ K})=51.704$ meV,

$$E=51.704\text{ meV}\times1.1605=60.0\text{ meV},$$

which corresponds to a frequency $E/h$ of 14.5 THz.

Substituting back, $N=0.10887$ at 300 K and $0.03174$ at 200 K, and their ratio is 3.43. Both numbers are well below one: the mode is mostly in its ground state, and the electron must wait for one of the rare thermal quanta. That is why the rate depends so much more strongly on temperature than the factor 1.5 of a soft mode.

### (c) The effect of rounding

From $E=k(600\text{ K})\ln u$ and the derivative above,

$$\frac{dE}{dR}=\frac{dE/du}{dR/du}=\frac{k\,(600\text{ K})}{u\left[1-1/(u+1)^2\right]}=17.2\text{ meV per unit of }R.$$

A ratio quoted as 3.43 may be off by 0.005, which moves $E$ by 0.09 meV. Rounding is therefore not what limits the inference; the assumption of constant $C$ matters much more.

### (d) The Boltzmann shortcut

If $N$ is replaced by $e^{-E/kT}$, the ratio becomes $u^3/u^2=u$, and

$$E_{\text{B}}=k\,(600\text{ K})\ln R=51.704\text{ meV}\times1.2326=63.7\text{ meV}.$$

This is 3.7 meV, or about 6%, above the correct result. The sign of the error is the same for every ratio: the full expression $R=u+1/(u+1)$ exceeds $u$, so $\ln R>\ln u$. The two agree in the limit $E\gg kT$, where $u$ is large and $1/(u+1)$ is negligible beside it.

## Variation 1: an acoustic background

*The mode truly lies at 60 meV, but the rate used also contains acoustic-phonon scattering. This background is proportional to $T$ and equals 10% of the remote-phonon rate at 300 K. What energy does the formula return?*

Measure rates in units of the remote-phonon rate at 300 K. The total there is $1+0.10$. At 200 K the remote part is $1/3.43$ and the background is $0.10\times200/300$. Hence

$$R=\frac{1.10}{1/3.43+0.10\times2/3}=3.07.$$

The formula of part (b) now returns 53.4 meV, which is 6.6 meV too low. The background varies more weakly with temperature than the remote-phonon rate, so it dilutes the ratio. It must be subtracted before the ratio is formed. The 10% is only an illustration: in a real silicon channel under SiO₂, acoustic scattering can exceed remote-phonon scattering, and the error without subtraction is then much larger.

## Variation 2: screening by the other electrons

*The mode again lies at 60 meV, but the channel holds $n$ electrons per unit area, which screen the phonon field. Estimate the apparent energy for $n=10^{11}$ and $10^{12}$ cm⁻².*

Treat the channel as a thin sheet between silicon and oxide, with relative permittivities $\epsilon_{\text{Si}}=11.7$ and $\epsilon_{\text{ox}}=3.9$. Let the electrons follow the field as if it were static and of long wavelength. A total potential energy $V$ of wavevector $q$ then changes their density by $\delta n=-(dn/d\mu)V$, where $\mu$ is the chemical potential measured from the subband bottom.

The potential $\phi$ of this charge decays as $e^{-q|z|}$ on both sides of the sheet. Gauss's law at the sheet gives $\epsilon_0(\epsilon_{\text{Si}}+\epsilon_{\text{ox}})q\phi=-e\,\delta n$. The induced potential energy $-e\phi$ is therefore $-(q_s/q)V$, with

$$q_s=\frac{e^2\,(dn/d\mu)}{\epsilon_0(\epsilon_{\text{Si}}+\epsilon_{\text{ox}})}.$$

Adding it to the phonon's own potential energy $V_{\text{ph}}$ gives $V=V_{\text{ph}}-(q_s/q)V$, so $V=V_{\text{ph}}\,q/(q+q_s)$. The rate acquires the factor $S=[q_0/(q_0+q_s)]^2$.

Take all electrons, and the transition itself, to be in the lowest subband. This is a simplification: at these temperatures many electrons occupy higher subbands. For two spin states, two valleys and $m=0.19\,m_0$, the density of states per area is $D=2m/\pi\hbar^2=1.59\times10^{14}$ eV⁻¹cm⁻². Integrating the Fermi function over energy,

$$n=\int_0^\infty\frac{D\,d\varepsilon}{e^{(\varepsilon-\mu)/kT}+1}=DkT\ln\!\left(1+e^{\mu/kT}\right),$$

$$\frac{dn}{d\mu}=\frac{D\,e^{\mu/kT}}{1+e^{\mu/kT}}=D\left(1-e^{-n/DkT}\right).$$

At fixed $n$ this is larger at the lower temperature. Screening therefore weakens the cold rate more than the hot one, and the ratio rises.

The absorbed wavevector is $q_0=0.547$ nm⁻¹. At $n=10^{12}$ cm⁻², $q_s$ is 0.398 nm⁻¹ at 300 K and 0.564 nm⁻¹ at 200 K, so $S=0.335$ and $0.243$. The ratio becomes

$$R=3.43\times\frac{0.335}{0.243}\approx4.7,$$

and the formula returns about 78 meV. At $10^{11}$ cm⁻², $S=0.856$ and $0.796$, the ratio is 3.69, and the apparent energy is about 64 meV.

These are crude estimates, for three further reasons. First, the relation used for $\delta n$ is a long-wavelength limit. A density ripple of wavevector $q$ costs each electron a kinetic energy of order $\hbar^2q^2/2m$, which in a dilute channel must be small beside $kT$. At $q_0$ it is 60 meV, against $kT$ of 26 and 17 meV. The static response is then weaker than assumed, and more so at the lower temperature, so the estimate overstates the static shift. Second, the field oscillates at the phonon frequency, too fast for the electrons to follow it as they would a static one. This weakens the screening further. Third, the electrons are not a thin sheet on the scale of $1/q_0=1.8$ nm: their charge is spread over a comparable depth, which reduces the potential it produces at this wavevector. The values 64 and 78 meV therefore overstate the effect considerably: they show its direction in a static model and should not be used as corrections.

**Beside a real channel.** The lower interface mode of SiO₂ on silicon lies at roughly 60 meV, so the answer to part (b) is realistic. The mass and permittivities above are rough typical values. A density of $10^{11}$ cm⁻² is low for a transistor that is switched on, where $10^{12}$ to $10^{13}$ cm⁻² is usual. Screening then makes the coupling depend on temperature to some extent. The static estimate above, a shift of about 18 meV at $10^{12}$ cm⁻², is much too large, because it ignores both the short wavelength and the high frequency of the phonon field. Three other effects, each added alone to a 60 meV mode, shift the result by less than 2 meV:

- A second oxide mode, assumed to lie at 150 meV and to have the same $C$, adds its own $N$ to both rates and gives an apparent 61.3 meV.
- A mode that softens by 1% between 200 K and 300 K, with $C$ held fixed, gives 61.5 meV.
- Some final states are already occupied. Multiplying each rate by the empty fraction at energy $E$, which is 0.974 at 300 K and 0.987 at 200 K for $10^{12}$ cm⁻² all in the lowest subband, gives 59.2 meV.

A dilute channel reduces screening, but $C$ may still change with temperature, for example if the mean distance of the electrons from the oxide shifts. The two-temperature method also needs the remote-phonon rate separated from all other scattering. A mobility does not supply that rate directly, because it combines all scattering mechanisms and electrons of many energies.

Numbers in the example were calculated in double precision.
